Stress at a Blocked End in Korhonen's Electromigration Model

Q: A steady current pushes atoms along a metal line at a steady rate. If one end is blocked, atoms leave that end and are not replaced, so I would expect the tension there to grow in proportion to time. Is there any reason to expect another law?

A: The loss of atoms is steady, but the region that supplies them widens. To find the resulting law we need the flux and the boundary condition.

Let a uniform line occupy x > 0, with its blocked end at x = 0. Electrons flow toward +x and push atoms the same way, so x = 0 is the cathode end. Let σ(x,t) be the hydrostatic stress, positive in tension. At t = 0 the current is switched on and the stress is uniform, σ = σ₀. Temperature, current density and material coefficients are constant, and no void is present.

Q: Start with the flux. Why should stress move atoms, and in which direction?

A: With vacancies in local equilibrium, an atom at tension σ has chemical potential

μ = μ₀ − Ωσ,

where Ω is the atomic volume. Adding an atom to a region under tension relieves some of it, which lowers the energy. The force from this potential is

−∂μ/∂x = Ω ∂σ/∂x,

so atoms move toward higher tension. The electron wind adds the force

F = |Z*|eρj,

with effective charge number Z*, elementary charge e > 0, resistivity ρ and current-density magnitude j. F is positive because the electrons move toward +x.

The drift velocity is the mobility D/(k_BT) times the total force, where D is the effective atomic diffusivity. Multiplying by the atomic concentration C = 1/Ω gives the flux

J = (1/Ω)(D/k_BT)(Ω ∂σ/∂x + F)
  = (D/k_BT)(∂σ/∂x + G),  G = F/Ω = |Z*|eρj/Ω.

G has the unit of a stress gradient. A gradient ∂σ/∂x = −G balances the wind.

Q: That gives the motion of atoms. How does it become an equation for stress?

A: Through conservation and confinement. Atom conservation says

∂C/∂t = −∂J/∂x.

The surrounding dielectric prevents the line from shrinking freely when atoms leave, so their loss raises the tension. The effective modulus B of the confined line is defined by

dσ = −B dC/C.

Dividing by dt and inserting the conservation law,

∂σ/∂t = −(B/C) ∂C/∂t = (B/C) ∂J/∂x = BΩ ∂J/∂x.

In the last step C is replaced by 1/Ω, since its relative change, of order σ/B, is small. Inserting J gives Korhonen's equation,

∂σ/∂t = ∂/∂x [κ(∂σ/∂x + G)],  κ = DBΩ/(k_BT).

For constant κ and G the derivative of κG vanishes, and inside the line

∂σ/∂t = κ ∂²σ/∂x².

Q: Then the current has disappeared. With no drive in the equation, an initially uniform stress should remain uniform.

A: In an infinite uniform line it would. Every section would pass on as many atoms as it received. Here the current enters through the boundary. Blocking means that no atoms cross x = 0:

J(0,t) = 0, so ∂σ/∂x = −G at x = 0.

A zero stress gradient would be wrong, because it would leave the wind flux DG/(k_BT) passing through the barrier. The gradient must be negative so that the stress force pulls atoms back toward the end and cancels the wind.

Far from the end, σ → σ₀ and the gradient vanishes. Atoms still move there, with the uniform flux DG/(k_BT), but a uniform flux changes no local concentration.

Q: A constant gradient at the boundary is awkward. Can you solve this without guessing the answer?

A: Yes, by solving for the flux first. Define the reduced flux

q = ∂σ/∂x + G,

which is J multiplied by k_BT/D. Korhonen's equation becomes

∂σ/∂t = κ ∂q/∂x.

Differentiate it with respect to x. As G is constant, ∂q/∂t = ∂²σ/∂t∂x, so

∂q/∂t = κ ∂²q/∂x².

The conditions are now simple:

q(0,t) = 0 for t > 0,
q(x,0) = G for x > 0,
q → G as x → ∞.

The flux starts at its full wind value everywhere inside the line, and the barrier forces it to zero at the end.

Q: Why should one variable be enough, when q depends on both x and t?

A: The problem for q is linear, so G sets the scale of q, and q/G can depend only on x, t and κ. The conditions contain no length or time of their own. The independent dimensionless combination is x/√(κt), so we may write

q = G f(η),  η = x/(2√(κt)).

The factor 2 is for convenience. The derivatives of η are

∂η/∂t = −η/(2t),  ∂η/∂x = 1/(2√(κt)).

The chain rule then gives

∂q/∂t = −G η f′/(2t),
κ ∂²q/∂x² = κG f″/(4κt) = G f″/(4t).

Equating these and multiplying by 4t/G,

f″ + 2ηf′ = 0.

This is a first-order equation for f′, with solution f′ = A exp(−η²). Since f(0) = 0,

f(η) = A ∫₀^η exp(−u²) du.

The integral from 0 to ∞ equals √π/2, and f(∞) = 1, so A = 2/√π. This is the error function:

f(η) = erf(η),  q = G erf(x/(2√(κt))).

The blocked region, where the flux is well below its wind value, therefore has a width of order √(κt).

Q: You have the flux, but I asked about stress. Could an unknown function of time enter when you integrate?

A: The undisturbed far line fixes it. Let erfc = 1 − erf. From the definition of q,

∂σ/∂x = q − G = −G erfc(x/(2√(κt))).

Integrate from x to infinity, where σ = σ₀:

σ₀ − σ(x,t) = −G ∫ₓ^∞ erfc(x′/(2√(κt))) dx′.

Reverse the sign and substitute x′ = 2√(κt) u:

σ(x,t) − σ₀ = 2G√(κt) ∫_η^∞ erfc(u) du.

Now integrate by parts, using d erfc(u)/du = −(2/√π) exp(−u²):

∫_η^∞ erfc(u) du = [u erfc(u)]_η^∞ + (2/√π) ∫_η^∞ u exp(−u²) du.

At the upper limit u erfc(u) vanishes, because erfc decays faster than 1/u. The last integral is exp(−η²)/2. Hence

∫_η^∞ erfc(u) du = exp(−η²)/√π − η erfc(η) ≡ ierfc(η).

Since 2√(κt) η = x, the profile is

σ(x,t) − σ₀ = G[2√(κt/π) exp(−x²/(4κt)) − x erfc(x/(2√(κt)))].

At x = 0 the second term vanishes and the exponential is 1:

σ(0,t) − σ₀ = 2G√(κt/π).

The stress increment at the blocked end grows as the square root of time. The total stress does so only if σ₀ = 0.

Q: You differentiated Korhonen's equation on the way. Does this stress satisfy the original equation, and is it the only solution?

A: For the first point, write the stress as

σ − σ₀ = ∫ₓ^∞ (G − q) dx′.

Its time derivative is

∂σ/∂t = −∫ₓ^∞ ∂q/∂t dx′ = −κ ∫ₓ^∞ ∂²q/∂x′² dx′ = κ ∂q/∂x,

because ∂q/∂x vanishes at infinity. That is the original equation. As t → 0 the profile tends to zero for every x ≥ 0, so the initial condition holds too.

For uniqueness, let w be the difference of two solutions whose increments decay at infinity, fast enough for the integrals below to exist. Both have slope −G at the end, so

∂w/∂t = κ ∂²w/∂x²,  ∂w/∂x = 0 at x = 0,  w(x,0) = 0.

Multiply by w and integrate by parts:

d/dt ∫₀^∞ (w²/2) dx = κ[w ∂w/∂x]₀^∞ − κ ∫₀^∞ (∂w/∂x)² dx.

The bracket vanishes at both limits. The remaining term cannot be positive, so the integral of w² cannot grow. It starts at zero and cannot be negative, hence w = 0.

Q: I still want to see what was wrong with my linear law. Atoms do leave the end region steadily.

A: The total loss is linear in time, as you say. Integrate Korhonen's equation over the line:

d/dt ∫₀^∞ (σ − σ₀) dx = κ[q(∞,t) − q(0,t)] = κG.

The area under the stress increment is therefore κGt. Your estimate would follow if this area were spread over a fixed width. Instead, the width grows as √(κt), and a linearly growing area divided by that width gives a height proportional to √t.

The rate at the end shows the same slowing. From q = G erf(η), whose slope in η at the origin is 2G/√π,

∂σ/∂t at x = 0 = κ(2G/√π)/(2√(κt)) = G√(κ/(πt)).

Integration from 0 to t gives a factor 2√t and returns 2G√(κt/π).

Q: That rate is infinite at t = 0. Should I believe it?

A: Not literally. It comes from switching on the full wind flux instantly beside a perfectly sharp barrier. The singularity is integrable, so the stress itself starts continuously from σ₀. The continuum law needs √(κt) to be much larger than the atomic spacing, and also than the scale of any microstructure that has been averaged into D and B.

Q: Put numbers in. How large is the effect?

A: Take a model line with round parameters: T = 600 K, Ω = 1.00×10⁻²⁹ m³, B = 1.00×10¹¹ Pa, D = 1.00×10⁻¹⁶ m²/s, |Z*| = 2.0, ρ = 4.00×10⁻⁸ Ω m and j = 1.00×10¹⁰ A/m². They do not represent a particular metal. The initial stress is 50 MPa.

The thermal energy is k_BT = 8.284×10⁻²¹ J. The wind force is

F = 2.0 × e × (4.00×10⁻⁸) × (1.00×10¹⁰) = 1.282×10⁻¹⁶ N,

with e in coulombs. Dividing by Ω gives

G = 12.82 MPa/µm.

The stress diffusivity, with the last factor converting m²/s to µm²/h, is

κ = [10⁻¹⁶ × 10¹¹ × 10⁻²⁹/(8.284×10⁻²¹)] × 3600 × 10¹²
  = 43.46 µm²/h.

After 1 h, √(κt) = 6.592 µm, and the end increment is

2 × 12.82 × 6.592/√π = 95.3 MPa.

The increment is 47.7 MPa at 0.25 h and 190.7 MPa at 4 h. Each fourfold increase in time doubles it. The total stress rises from 145.3 MPa at 1 h to 240.7 MPa at 4 h, which is less than a doubling because the initial 50 MPa does not grow.

Q: How far into the line does this reach?

A: After 1 h the increment is 44.6 MPa at x = 5 µm, 17.3 MPa at 10 µm and 1.4 MPa at 20 µm. The area under the whole profile is

κGt = 43.46 × 12.82 × 1 = 557 MPa µm.

Dividing by the end increment gives an equivalent width of 557/95.3 = 5.8 µm. In general this width is

κGt/[2G√(κt/π)] = √(πκt)/2,

so after 4 h it is twice as large.

Q: Suppose a void nucleates at some critical tension. Does the square root tell me when?

A: It gives the time to reach a stated threshold σ_c > σ₀. Set the increment equal to σ_c − σ₀ at time t_c:

2G√(κt_c/π) = σ_c − σ₀.

Square both sides and solve for the time:

t_c = (π/(4κ)) [(σ_c − σ₀)/G]².

For a chosen threshold of 200 MPa the required increment is 150 MPa, and

t_c = [π/(4 × 43.46)] × (150/12.82)² = 2.48 h,

or about 8.9×10³ s. Since G is proportional to j, doubling the current density divides this time by four, to 0.62 h.

This inverse-square law holds at fixed temperature, threshold and initial stress, in a line long enough that its other end has no appreciable effect by the time t_c. If a larger current heats the line, D and therefore κ change as well. Nor is t_c necessarily the failure time, since a void may still have to grow before the line fails. Once a void opens, its free surface replaces the blocked-end condition, and the present solution no longer applies.

Q: If I reverse the current, does the same end still go into tension?

A: No. Reversing the current changes G to −G in the equation and in the boundary condition. The problem is linear, so the increment changes sign:

σ(0,t) − σ₀ = −2|G|√(κt/π).

Atoms now pile up against the barrier and the stress moves toward compression, with the same time dependence. A tensile threshold above σ₀ is then not reached at this end.

Q: Real lines have two ends. The square root would eventually give unlimited stress, which cannot be right.

A: It cannot persist in a finite line. Let the other end, x = L, be blocked too, and write s(x,t) for the semi-infinite stress increment found above. Atoms accumulate at x = L, so that end produces the compressive contribution −s(L − x,t).

This contribution has a slope at x = 0, which would spoil the blocked condition there. Adding its mirror image, −s(L + x,t), cancels the slope. At x = 0 the two contributions are equal, so with the first reflection included

σ(0,t) − σ₀ ≈ s(0,t) − 2s(L,t).

Further images start at distance 2L and are much smaller at early times. Using s(x,t) = 2G√(κt) ierfc(η), the shortfall relative to the square-root law is

2s(L,t)/s(0,t) = 2√π ierfc(L/(2√(κt))).

For L = 40 µm this gives 0.11% at κt/L² = 0.05, which is 1.84 h, and 2.2% at κt/L² = 0.10, which is 3.68 h. The correction grows quickly because it depends on the Gaussian tail of the disturbance from the other end.

A finite-volume calculation solves the full two-ended problem without images. The line is divided into 400 equal cells, the stress in each cell changes by the difference of the fluxes through its faces, and the resulting equations are integrated in time. It gives the same shortfalls to the digits quoted.

Q: And where does the stress finally stop?

A: At the state in which the flux vanishes everywhere, so ∂σ/∂x = −G along the whole line. Both ends are blocked, so the integral of σ − σ₀ over the line remains zero. The straight profile meeting both requirements is

σ − σ₀ = G(L/2 − x).

The cathode increment therefore saturates at

GL/2 = 12.82 × 40/2 = 256 MPa.

This changes the meaning of a threshold. In the semi-infinite model any finite σ_c is eventually reached. In the finite line it is reached only if

GL/2 > σ_c − σ₀.

For the required 150 MPa, L must exceed 2 × 150/12.82 = 23.4 µm. Because G is proportional to j, this is a condition on the product jL, the Blech product. A shorter line at this current density settles below the chosen threshold.

Q: You also kept D constant. Tension should make diffusion easier. Does that destroy the law?

A: It makes the law approximate. As a simple model, let

D(σ) = D₀ exp[Ω(σ − σ₀)/(k_BT)],

where D₀ is the diffusivity at the initial stress. Here Ω/(k_BT) = 1.207×10⁻³ per MPa. An increment of 95.3 MPa makes the exponent 0.115, so D at the end is about 12% above D₀ after 1 h.

I used the same finite-volume method for this nonlinear problem, now with 1000 cells over 120 µm and the undisturbed wind flux imposed at the far boundary. The end increment is 96.3 MPa at 1 h and 194.5 MPa at 4 h. These values are about 1% and 2% above the constant-D results. Their ratio is 2.02 instead of 2.

Q: Why is the change so much smaller than 12%, and why does it grow?

A: Even a uniform 12% rise in D would raise the end increment by only about 6%, because the increment is proportional to √κ. Here the rise is also confined to the stressed region near the end, where the flux is small. D multiplies the whole bracket ∂σ/∂x + G, which is zero at the end, and far away D keeps its original value. The extra diffusivity therefore acts on the flux only in between.

To leading order in a = Ω/(k_BT), the higher diffusivity adds a term κasq to κq, with s and q taken from the constant-D solution. The stress increment s is largest at the end, where q vanishes, and has decayed where q approaches G. Their product is therefore small everywhere: sq/[s(0,t)G] = √π ierfc(η) erf(η) never exceeds about 0.19. After 1 h, when as(0,t) = 0.115, the extra term is at most about 2% of the wind term κG.

The extra flux is positive, so it carries atoms away from the end. Each small transfer raises the tension at a nearer point and lowers it by an equal amount at a farther one. The diffusive response at x = 0 is stronger for the nearer point, so the end tension rises.

The growth with time follows from scaling. The product asq is proportional to aG²√(κt) times a function of η. Its spatial derivative removes one factor √(κt), and multiplication by κ and integration over time leave a stress correction proportional to aG²κt. Relative to the main increment, which is proportional to G√(κt), the correction grows as aG√(κt). It should therefore double between 1 h and 4 h, in agreement with the computed 1% and 2%.

Q: Then when may I use the square root?

A: When √(κt) is large compared with the microscopic scales, κt is small compared with L², and a(σ − σ₀) is small compared with 1. The current and temperature must be steady, the end must remain blocked, and no void may have opened. In the 40 µm example, the other end costs 0.11% of the increment at 1.84 h and 2.2% at 3.68 h, so the acceptable time depends on the accuracy required.
